\section*{The Current–Voltage Law of a Stagnant Copper Sulfate Cell}

\section{Cell, variables and assumptions}

Two parallel copper electrodes face each other across a gap $L$ filled with copper sulfate solution. The anode, where copper dissolves, is at $x=0$; the cathode, where copper deposits, is at $x=L$. The current density $i$ is positive from anode to cathode, and $V$ is the anode potential minus the cathode potential, without the resistance of the leads.

Both ions have charge number of magnitude $z=2$. The symbol $z$ is kept in the formulas, which hold for any symmetric salt of this kind. The molar concentrations are $c_+$ for copper and $c_-$ for sulfate, and the electric potential in the solution is $\phi$. A prime denotes $d/dx$. For an ideal, fully dissociated salt the molar fluxes are
\begin{equation}
J_\pm=-D_\pm\left(c_\pm'\pm\frac{zF}{RT}c_\pm\phi'\right).
\label{eq:flux}
\end{equation}
The first term is diffusion and the second is migration. The diffusion coefficients $D_\pm$ are constant, the temperature $T$ is uniform, and there is no flow. The slow displacement of the electrode surfaces is neglected. The current density is
\begin{equation}
i=zF(J_+-J_-).
\label{eq:current}
\end{equation}

The gap is much wider than the Debye length, so the solution is taken as electrically neutral. With equal charge numbers this means $c_+=c_-=c$. No other electrolyte is present. Sulfate neither reacts nor crosses the electrodes, and its amount is therefore conserved:
\begin{equation}
\frac1L\int_0^L c\,dx=c_0 .
\label{eq:mean}
\end{equation}

The electrodes are reversible: copper exchange is so fast that each metal potential $\Phi$ keeps its Nernst value relative to the adjacent solution, even while current flows,
\begin{equation}
\Phi-\phi=E^\circ+\frac{RT}{zF}\ln\frac{c}{c^\circ},
\label{eq:nernst}
\end{equation}
where $c^\circ$ is the standard concentration.

\section{Steady concentration profile and limiting current}

In the steady state the sulfate balance $\partial c/\partial t=-J_-'$ gives $J_-'=0$. The flux $J_-$ is thus uniform, and since it vanishes at the walls it vanishes throughout the gap. Equation \eqref{eq:flux} for sulfate then reads $0=c'-zFc\phi'/RT$, or
\begin{equation}
\frac{F\phi'}{RT}=\frac{c'}{zc}.
\label{eq:field}
\end{equation}
The field holds sulfate in place. Sulfate tends to diffuse towards the dilute cathode side, and the field pulls it back towards the anode.

The same field drives copper forward. Substitution of \eqref{eq:field} in the copper flux gives
\begin{equation}
J_+=-D_+\left(c'+zc\,\frac{c'}{zc}\right)=-2D_+c'.
\label{eq:copper}
\end{equation}
Migration contributes as much as diffusion, hence the factor two. With $J_-=0$, \eqref{eq:current} becomes
\begin{equation}
i=-2zFD_+c'.
\label{eq:slope}
\end{equation}
Since $i$ is uniform, so is $c'$, and the profile is a straight line. The sulfate diffusion coefficient has dropped out.

Let $c_a$ and $c_c$ be the concentrations at anode and cathode. The mean of a straight line is the mean of its end values, so \eqref{eq:mean} and \eqref{eq:slope} give
\begin{equation}
c_a+c_c=2c_0,\qquad c_a-c_c=\frac{iL}{2zFD_+}.
\label{eq:ends}
\end{equation}
Half the difference of these equations is $c_c=c_0-iL/(4zFD_+)$. A concentration cannot be negative, so the largest steady current in this model is reached as $c_c\to0$:
\begin{equation}
i_L=\frac{4zFD_+c_0}{L}.
\label{eq:limit}
\end{equation}
With $j=i/i_L$, the surface concentrations are
\begin{equation}
c_a=c_0(1+j),\qquad c_c=c_0(1-j).
\label{eq:surface}
\end{equation}
One factor of two in \eqref{eq:limit} comes from migration. The other comes from conservation: as the cathode side is depleted the anode side fills up, and the concentration difference can reach $2c_0$.

\section{Cell voltage}

Subtracting \eqref{eq:nernst} at the cathode from the same equation at the anode removes $E^\circ$ and $c^\circ$:
\begin{equation}
V=\Phi_a-\Phi_c=\phi(0)-\phi(L)+\frac{RT}{zF}\ln\frac{c_a}{c_c}.
\label{eq:vparts}
\end{equation}
The drop in the solution follows by integrating \eqref{eq:field}:
\begin{equation}
\phi(0)-\phi(L)=-\frac{RT}{zF}\int_0^L\frac{c'}{c}\,dx
=\frac{RT}{zF}\ln\frac{c_a}{c_c}.
\label{eq:drop}
\end{equation}
It equals the Nernst difference. Half of the voltage lies in the solution and half in the difference between the two electrode equilibria. Their sum, with \eqref{eq:surface}, is
\begin{equation}
V=\frac{2RT}{zF}\ln\frac{1+j}{1-j}.
\label{eq:log}
\end{equation}
To invert this, set $u=zFV/4RT$. Then $(1+j)/(1-j)=e^{2u}$, so $1+j=e^{2u}-je^{2u}$, and
\begin{equation}
j=\frac{e^{2u}-1}{e^{2u}+1}=\frac{e^u-e^{-u}}{e^u+e^{-u}}=\tanh u .
\end{equation}
Therefore
\begin{equation}
\boxed{\frac{i}{i_L}=\tanh\frac{zFV}{4RT}},\qquad
\frac{i}{i_L}=\tanh\frac{FV}{2RT}\quad(z=2).
\label{eq:tanh}
\end{equation}
Reversing $V$ exchanges the roles of the electrodes and reverses $i$, as the odd function requires.

Neutrality was assumed in this derivation. It can be tested by solving \eqref{eq:flux} together with Poisson's equation, with separate ion concentrations and uncharged walls. For $z=2$ and a Debye length of $0.0025L$, imposed ratios $j=0.500$ and $0.800$ gave voltages for which \eqref{eq:tanh} returns $0.5000$ and $0.8002$. At $j=0.8$ the error in $FV/RT$ was $1.4\times10^{-2}$ for a Debye length of $0.01L$ and $1.0\times10^{-3}$ for $0.0025L$. The law is approached as the space-charge regions shrink. These errors hold for uncharged walls. On charged walls the error is larger and falls only about in proportion to the Debye length: a wall field of $0.3\,RT/F$ per Debye length gives $0.16$ and $0.05$ for the same two cases.

\section{Small and large voltages}

For $zF|V|\ll4RT$, $\tanh u\simeq u$, and the cell behaves as a resistor. Its steady resistance for unit area is
\begin{equation}
R_0=\frac{4RT}{zFi_L}=\frac{RTL}{z^2F^2D_+c_0}.
\label{eq:r0}
\end{equation}
At higher current, differentiation of \eqref{eq:log} gives
\begin{equation}
\frac{dV}{di}=\frac{2RT}{zFi_L}\left(\frac1{1+j}+\frac1{1-j}\right)=\frac{R_0}{1-j^2}.
\end{equation}
The differential resistance grows because the cathode side is losing its ions. For large positive $V$,
\begin{equation}
1-j=\frac{2e^{-2u}}{1+e^{-2u}}\simeq2\exp\left(-\frac{zFV}{2RT}\right),
\label{eq:large}
\end{equation}
so the limiting current is approached exponentially.

\section{Two cells that obey other laws}

\subsection{A reservoir at the anode side}

Suppose that the concentration at the anode is held at $c_0$ by a reservoir, while sulfate still carries no steady flux. Equations \eqref{eq:slope}, \eqref{eq:vparts} and \eqref{eq:drop} remain valid, but \eqref{eq:mean} does not. Now $c_a=c_0$, and
\begin{equation}
i=\frac{2zFD_+(c_0-c_c)}L,\qquad i_L^{\rm res}=\frac{2zFD_+c_0}L .
\end{equation}
Thus $c_c/c_0=1-i/i_L^{\rm res}$. Since $V=(2RT/zF)\ln(c_0/c_c)$,
\begin{equation}
\frac{i}{i_L^{\rm res}}=1-\exp\left(-\frac{zFV}{2RT}\right).
\label{eq:res}
\end{equation}
The Poisson calculation with this boundary condition and an imposed ratio of $0.800$ gave a voltage for which \eqref{eq:res} returns $0.798$. The hyperbolic tangent thus needs more than a vanishing sulfate flux. It rests on $c_a+c_c=2c_0$, which conservation of the salt supplies in the closed cell. Both cells have the same resistance $R_0$ at small voltage, because half the limiting current is multiplied by twice the initial slope.

\subsection{A large excess of inert electrolyte}

If a great excess of inert ions screens the steady field, migration of copper is negligible to leading order and $J_+=-D_+c_+'$. Copper enters at the anode as fast as it leaves at the cathode, so its mean concentration is still $c_0$ and its surface values are still $c_0(1\pm j)$. The limiting current is now $2zFD_+c_0/L$. The solution drop is negligible and only the Nernst difference is left:
\begin{equation}
V=\frac{RT}{zF}\ln\frac{1+j}{1-j},\qquad j=\tanh\frac{zFV}{2RT}.
\label{eq:support}
\end{equation}
The $4$ in \eqref{eq:tanh} therefore belongs to a cell without supporting electrolyte.

\section{Approach to the steady state}

During the transient $J_-$ is not zero inside the gap. Dividing each flux in \eqref{eq:flux} by its diffusion coefficient and adding eliminates the field:
\begin{equation}
\frac{J_+}{D_+}+\frac{J_-}{D_-}=-2c'.
\end{equation}
Insert $J_+=J_-+i/zF$ and solve for $J_-$:
\begin{equation}
J_-=-Dc'-\frac{t_-i}{zF},\quad
D=\frac{2D_+D_-}{D_++D_-},\quad t_\pm=\frac{D_\pm}{D_++D_-}.
\label{eq:transient}
\end{equation}
Because $i$ does not depend on $x$, the sulfate balance becomes $\partial c/\partial t=Dc''$. At constant current, the deviation from the final straight line has zero slope at both walls and zero mean. Its modes are $\cos(n\pi x/L)$ with $n\ge1$, and the slowest decays with time constant
\begin{equation}
\tau=\frac{L^2}{\pi^2D}.
\label{eq:tau}
\end{equation}
A two-ion calculation at $j=0.7$, with $D_-/D_+=0.4$, $1.6$ and $4.0$, gave decay rates within $0.1\%$ of $1/\tau$. The final profile was the same straight line in all three cases, within $2.1\times10^{-7}c_0$. Thus $D_-$ affects the time needed, but not the steady state.

Immediately after switch-on the concentration is uniform, and \eqref{eq:current} gives $i=-(z^2F^2c_0/RT)(D_++D_-)\phi'$. Both ions carry current, there is no Nernst difference, and the resistance is
\begin{equation}
R_{\rm in}=\frac{RTL}{z^2F^2c_0(D_++D_-)}=t_+R_0 .
\label{eq:rin}
\end{equation}
A reading taken too early therefore gives too small a resistance.

\section{Worked example}

Take a $10.0$ mM solution, a $5.0$ mm gap, $T=298$ K and $V=25.0$ mV. Rough diffusion coefficients are $D_+=7.0\times10^{-6}$ and $D_-=1.10\times10^{-5}$ cm$^2$/s. Since $10.0$ mM is $1.00\times10^{-5}$ mol/cm$^3$, \eqref{eq:limit} gives
\begin{equation}
i_L=\frac{4(2)(96485)(7.0\times10^{-6})(1.00\times10^{-5})}{0.50}
=1.08\times10^{-4}\ \mathrm{A/cm^2},
\end{equation}
or $0.108$ mA/cm$^2$ ($1.08$ A/m$^2$). With $4RT/zF=51.36$ mV,
\begin{equation}
j=\tanh\frac{25.0}{51.36}=0.452,\qquad i=0.0488\ \mathrm{mA/cm^2}.
\end{equation}
The surface concentrations are $14.5$ mM at the anode and $5.5$ mM at the cathode. The solution and the Nernst difference each take $12.5$ mV.

The steady low-current resistance is $51.36/0.1081\simeq475$ ohm cm$^2$. With $t_+=0.389$, its value at switch-on is $185$ ohm cm$^2$. This is the ideal value; real $10$ mM copper sulfate conducts little more than half as well, and its resistance at switch-on is near $345$ ohm cm$^2$. The salt diffusion coefficient is $8.56\times10^{-6}$ cm$^2$/s, so $\tau=0.50^2/(\pi^2\,8.56\times10^{-6})$ s, or $49$ min. At constant current, for which $\tau$ was derived, a steady measurement takes several hours.

At $50$, $100$ and $150$ mV the ratio $j$ is $0.750$, $0.960$ and $0.994$. For the last voltage \eqref{eq:large} gives $1-j\simeq2e^{-150/25.68}=0.0058$, in agreement.

\section{Conditions under which the law fails}

\subsection{Activity and ion pairing}

Doubly charged ions interact strongly even in dilute solution. Let free ions have concentration $c$, activity coefficient $\gamma$ and activity $a=\gamma c$, and let neutral copper sulfate pairs have concentration $p=Ka^2$ and diffusion coefficient $D_p$. In \eqref{eq:flux}, $c'$ is replaced by $c(\ln a)'$. The total sulfate flux, free and paired, must vanish:
\begin{equation}
-D_-\left[c(\ln a)'-\frac{zFc\phi'}{RT}\right]-D_pp'=0,
\end{equation}
so that
\begin{equation}
\frac{zFc\phi'}{RT}=c(\ln a)'+\frac{D_p}{D_-}p'.
\label{eq:realfield}
\end{equation}
The total copper flux is then
\begin{equation}
J_{\rm Cu}=-2D_+c(\ln a)'-D_p\left(1+\frac{D_+}{D_-}\right)p'.
\label{eq:realflux}
\end{equation}
With activities in the Nernst equation, integration of \eqref{eq:realfield} gives
\begin{equation}
V=\frac{2RT}{zF}\ln\frac{a_a}{a_c}
+\frac{RT}{zF}\frac{D_p}{D_-}\int_{c_c}^{c_a}\frac1c\frac{dp}{dc}\,dc .
\label{eq:realv}
\end{equation}
The conserved quantity is now the mean of $c+p$. For $\gamma=1$ and $K=0$ the ideal equations return.

The estimate uses $\ln\gamma=-Az^2\sqrt I/(1+\sqrt I)$, with $I=z^2c$ in mol/L and $A=1.18$, a rough $K=200$ L/mol, and $D_p=D_+$. At $10$ mM, $27\%$ of the salt is paired and $\gamma=0.50$. The limiting current is $0.785$ of the ideal one, and the voltage at $j=0.452$ of the cell's own limit is $20.8$ mV instead of $25.0$ mV. At $0.1$ mM the corresponding values are $0.963$ and $24.1$ mV. These figures are rough. At $10$ mM the ratio of limiting currents moves between about $0.69$ and $0.81$ for $K$ from $100$ to $300$ L/mol, for $D_p=0.6D_+$, or for the Davies form of $\gamma$. The voltage is too low, because the estimate keeps the mobilities at their infinite-dilution values and so overstates the conductivity by about a third. The Onsager relaxation and electrophoretic corrections to the conductivity raise it to about $24$ mV at $10$ mM, so the fall in voltage is small and the reduction of the limiting current is the firmer result. Within this estimate the ideal law is a dilute limit that is approached slowly. A real copper cell cannot be diluted indefinitely, because the metal also forms some Cu$^+$ by the equilibrium Cu + Cu$^{2+}$ $\rightleftharpoons$ 2Cu$^+$. For ideal activities the ratio of Cu$^+$ to Cu$^{2+}$ grows as $c^{-1/2}$ on dilution, and the model leaves Cu$^+$ out. With an equilibrium constant near $6\times10^{-7}$ mol/L the ratio is about $1\%$ at $10$ mM, $8\%$ at $0.1$ mM and of order one at $1\ \mu$M.

\subsection{Electrode kinetics}

Let $\eta$ be the departure of an electrode from its local Nernst potential and $s$ its surface concentration divided by $c_0$. A two-step model for copper, in which the exchange between Cu$^{2+}$ and Cu$^+$ is the slow step, has
\begin{equation}
i_{\rm el}=i_0s^{3/4}\left(e^{3F\eta/2RT}-e^{-F\eta/2RT}\right),
\label{eq:bv}
\end{equation}
with $i_{\rm el}=i$ at the anode and $-i$ at the cathode. For small $\eta$ the bracket is $2F\eta/RT$, and the voltage added by the two electrodes is
\begin{equation}
\Delta V\simeq\frac{RT}{2F}\frac{i}{i_0}
\left[(1+j)^{-3/4}+(1-j)^{-3/4}\right].
\label{eq:added}
\end{equation}
At the example's current and a rough $i_0=1$ mA/cm$^2$, the full equation \eqref{eq:bv} gives $1.5$ mV. For $i_0=0.05$ mA/cm$^2$ it gives $36$ mV, more than the whole ideal voltage. To keep the addition at $5\%$ of $25$ mV, $i_0$ must be about $1.2$ mA/cm$^2$. A copper electrode is therefore not reversible by virtue of its material alone; $i_0$ must be large compared with $i$. At fixed $c_0$ and $j$, a wider gap lowers $i$ as $1/L$ but lengthens $\tau$ as $L^2$.

\subsection{Convection, space charge and heating}

The solution is denser at the anode, where salt accumulates. With the anode below the cathode the layering is stable. In the opposite position the Rayleigh number, for a rough density coefficient of $0.16$ L/mol and kinematic viscosity of $0.009$ cm$^2$/s, is $2.3\times10^6$, far above the threshold of order $10^3$ for a horizontal layer. Upright electrodes do not help, since a fluid whose density varies sideways cannot be in hydrostatic equilibrium.

The Debye length is $1.5$ nm, or $\lambda=3.0\times10^{-7}$ in units of $L$. Neutrality nevertheless fails very close to the limit. With $c''=0$, differentiating \eqref{eq:field} and using Poisson's equation gives the relative charge in the solution just outside the thin charged layer at the cathode surface,
\begin{equation}
\frac{c_+-c_-}{c}\simeq\frac{8\lambda^2j^2}{(1-j)^3}.
\end{equation}
It reaches order one when $1-j\simeq2\lambda^{2/3}\simeq9\times10^{-5}$, which by \eqref{eq:large} corresponds to about $0.26$ V. This holds for the pure binary salt. The cathode concentration is then about $1\ \mu$M, and in a real solution trace ions take over earlier: with $10^{-5}$ mol/L of H$^+$, treated as a conserved inert ion, H$^+$ is twice as concentrated as copper at the cathode at $150$ mV, acts there as a supporting electrolyte, and keeps the relative charge near $10^{-5}$ up to the limit. At $25$ mV the space charge is negligible. So is Joule heating: its scale $iVL/k$, with a rough heat conductivity $k=0.006$ W/(cm K), is $10^{-4}$ K.

\subsection{Relation to plating practice}

The example resembles a laboratory cell with unacidified copper sulfate from which dissolved oxygen has been removed; its reduction at the cathode would add a current that the model does not contain. Copper is not thermodynamically stable in such a solution: at $10$ mM the reaction Cu + Cu$^{2+}$ + H$_2$O $\to$ Cu$_2$O + 2H$^+$ is favoured above a pH of about $3.5$, while hydrolysis alone gives a pH near $5$, so an oxide film can spoil the reversible electrodes. Acid suppresses the oxide but acts as supporting electrolyte; for ideal ions, H$^+$ at one tenth of the copper concentration lowers the limiting current by about $11\%$. Industrial acid copper baths are far from the example: they contain far more copper and much sulfuric acid, are agitated, and run at far higher current densities. The acid weakens the migration of copper, but removes the migration factor only when it is in large excess over copper, as assumed for \eqref{eq:support}. Agitation confines the concentration changes to a thin layer at each electrode and keeps the solution between them near $c_0$. Equation \eqref{eq:tanh} should not be used to size such a bath. In the laboratory cell it gives the ideal reference, from which this estimate of nonideality takes about a fifth of the limiting current, and to which slow kinetics may add a voltage as large as the one predicted. The numerical output below lists the values of the ideal law and of the estimates of activity, pairing and kinetics.

\section*{Values computed for the example and the checks}
\begin{verbatim}
TESTS
Poisson cell z=2: imposed i/i_lim 0.500, tanh law 0.5000, solution share of V 0.496
Poisson cell z=2: imposed i/i_lim 0.800, tanh law 0.8002, solution share of V 0.490
Poisson cell z=1: imposed i/i_lim 0.600, tanh law 0.6000, solution share of V 0.495
scaled voltage error, Debye/gap 0.01: 1.44e-02; 0.0025: 1.03e-03
reservoir cell: imposed i/i_lim 0.800, its law 0.7984
transient D-/D+=0.4: profile error 2.1e-07 c0, relaxation rate / formula 1.0007
transient D-/D+=1.6: profile error 2.1e-07 c0, relaxation rate / formula 1.0007
transient D-/D+=4.0: profile error 2.1e-07 c0, relaxation rate / formula 1.0007
EXAMPLE INPUTS (material data rough)
c0 10.0 mM; gap 5.0 mm; T 298 K; V 25.0 mV
D+ 7.00e-06, D- 1.10e-05, D_pair 7.00e-06 cm2/s
EXAMPLE RESULTS, IDEAL LAW
RT/F 25.680 mV; 4RT/(zF) 51.359 mV
limiting current density 0.1081 mA/cm2 = 1.081 A/m2
i/i_lim 0.4516; current density 0.0488 mA/cm2 = 0.488 A/m2
surface concentration: anode 14.52 mM, cathode 5.48 mM
low-current resistance: steady 475.3 ohm cm2, at switch-on 184.8 ohm cm2
cation share t+ 0.389; salt D 8.556e-06 cm2/s; relaxation time 49.3 min
V  10.0 mV: i/i_lim 0.1923, i 0.0208 mA/cm2
V  25.0 mV: i/i_lim 0.4516, i 0.0488 mA/cm2
V  50.0 mV: i/i_lim 0.7503, i 0.0811 mA/cm2
V 100.0 mV: i/i_lim 0.9601, i 0.1038 mA/cm2
V 150.0 mV: i/i_lim 0.9942, i 0.1074 mA/cm2
NEGLECTED EFFECTS
Debye-Hueckel A (natural log) 1.177 (L/mol)^0.5; rough pair constant 200 L/mol
at c0: salt in pairs 27.0 %, free-ion gamma 0.503
nonideal 0.1 mM: i_lim/ideal 0.963, V at i/i_lim=0.452: 24.12 mV
nonideal 1.0 mM: i_lim/ideal 0.895, V at i/i_lim=0.452: 22.62 mV
nonideal 10.0 mM: i_lim/ideal 0.785, V at i/i_lim=0.452: 20.79 mV
rough exchange current 0.05 mA/cm2: added voltage 36.02 mV
rough exchange current 1.00 mA/cm2: added voltage 1.47 mV
exchange current for 5 % added voltage 1.18 mA/cm2
rough density coefficient 0.16 L/mol, kinematic viscosity 0.009 cm2/s
solutal Rayleigh number if cathode lies below 2.30e+06
Debye length 1.52 nm; Debye length/gap 3.04e-07
rough heat conductivity 0.006 W/(cm K); Joule heating scale 1.0e-04 K
\end{verbatim}
